# Why spin-orbit torque shifts Néel walls of one chirality together: a program that tests the result

```python
"""
Result under test: a damping-like spin-orbit torque pushes a domain wall with
force per area tau*W, where W = integral of y.(m x dm/dx) dx is its signed turning.
W = pi*q*cos(phi) for a rigid wall: q=+1 up-to-down, q=-1 down-to-up, phi = core
azimuth. Walls of one chirality q*cos(phi) move together; neighbours with parallel
cores move oppositely, and the bits between converging walls vanish.
Symbols: A exchange, K effective perpendicular anisotropy, D interfacial DMI,
M magnetization, s=M/gamma angular-momentum density, alpha damping,
tau torque density, Delta=sqrt(A/K) wall width parameter.
The simulation uses length Delta, energy density K and time s/K as units.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Rough typical parameters of a thin cobalt film on platinum (SI units)
A, K, M = 15e-12, 6.0e5, 1.0e6
D = -1.0e-3
alpha, hall_angle, film = 0.2, 0.10, 1.0e-9
J = 5.0e11
track_width, platinum = 100e-9, 4.0e-9
temperature = 300.0
resistivity, heat_capacity = 3.0e-7, 2.8e6
pinning_field = 0.010

gamma = const.physical_constants["electron gyromag. ratio"][0]
s = M / gamma
Delta = np.sqrt(A / K)
time_unit = s / K
speed_unit = Delta / time_unit


def torque_density(current):
    return const.hbar * hall_angle * current / (2 * const.e * film)


tau = torque_density(J)

# The same torque from the atomic-unit expression hall_angle*J/(2*film)
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
current_au = const.physical_constants["atomic unit of current"][0] / bohr**2
tau_atomic = hall_angle * (J / current_au) / (2 * film / bohr)
assert abs(tau_atomic * hartree / bohr**3 / tau - 1) < 1e-6

dx = 0.3
steps_per_unit = 36


def cross(a, b):
    out = np.empty_like(a)
    out[0] = a[1] * b[2] - a[2] * b[1]
    out[1] = a[2] * b[0] - a[0] * b[2]
    out[2] = a[0] * b[1] - a[1] * b[0]
    return out


def energy(m, d, b):
    right = np.roll(m, -1, axis=1)
    turning = m[2] * right[0] - m[0] * right[2]
    return (np.sum((right - m)**2) / dx + dx * np.sum(1 - m[2]**2)
            + d * np.sum(turning) - b * dx * np.sum(m[0]))


def field(m, d, b):
    right = np.concatenate((m[:, 1:], m[:, :1]), axis=1)
    left = np.concatenate((m[:, -1:], m[:, :-1]), axis=1)
    h = (right + left - 2 * m) * (2 / dx**2)
    h[0] += d * (right[2] - left[2]) / dx + b
    h[2] += 2 * m[2] - d * (right[0] - left[0]) / dx
    return h


def rate(m, d, b, torque):
    h = field(m, d, b)
    h[0] -= torque * m[2]
    h[2] += torque * m[0]
    t = cross(h, m)
    return (t + alpha * cross(m, t)) / (1 + alpha**2)


def simulate(walls, length, d, b, torque, t_end, t_pulse):
    """walls: list of (position, q, core sign); returns m at integer times."""
    n = int(round(length / dx))
    x = np.arange(n) * dx
    gaps = np.array([(x - w[0] + length / 2) % length - length / 2 for w in walls])
    nearest = np.argmin(np.abs(gaps), axis=0)
    u = gaps[nearest, np.arange(n)]
    q = np.array([w[1] for w in walls])[nearest]
    core = np.array([w[2] for w in walls])[nearest]
    m = np.array([core / np.cosh(u), np.zeros(n), -q * np.tanh(u)])
    history = [m.copy()]
    dt = 1.0 / steps_per_unit
    for k in range(t_end):
        drive = torque if k < t_pulse else 0.0
        for _ in range(steps_per_unit):
            k1 = rate(m, d, b, drive)
            k2 = rate(m + 0.5 * dt * k1, d, b, drive)
            k3 = rate(m + 0.5 * dt * k2, d, b, drive)
            k4 = rate(m + dt * k3, d, b, drive)
            m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
            m /= np.sqrt(np.sum(m * m, axis=0))
        history.append(m.copy())
    return history


def track(history, q, start, t_last):
    """Unwrapped position of the wall of type q that begins at start."""
    length = history[0].shape[1] * dx
    path = [start]
    for m in history[1:t_last + 1]:
        mz, nxt = m[2], np.roll(m[2], -1)
        i = np.where((mz * q > 0) & (nxt * q <= 0))[0]
        assert len(i) > 0, "wall lost while it is being tracked"
        places = (i + mz[i] / (mz[i] - nxt[i])) * dx
        jump = (places - path[-1] + length / 2) % length - length / 2
        path.append(path[-1] + jump[np.argmin(np.abs(jump))])
    return np.array(path)


def wall_integrals(m, center):
    """Turning W and integral of |dm/dx|^2 within 8 Delta of a wall."""
    n = m.shape[1]
    k = 2 * np.pi * np.fft.fftfreq(n, dx)
    dm = np.real(np.fft.ifft(1j * k * np.fft.fft(m, axis=1), axis=1))
    gap = (np.arange(n) * dx - center + n * dx / 2) % (n * dx) - n * dx / 2
    near = np.abs(gap) < 8
    w = (m[2] * dm[0] - m[0] * dm[2])[near].sum() * dx
    return w, np.sum(dm**2, axis=0)[near].sum() * dx


def rigid_speed(q, d, b, torque):
    h = b - q * d
    return q * np.pi * torque / (2 * alpha) * h / np.hypot(h, torque / alpha)


def wall_count(m):
    """Changes between up and not up; a wall centred on a grid point counts once."""
    up = m[2] > 0
    return int(np.sum(up != np.roll(up, -1)))


# Simulated field is minus the gradient of the energy
rng = np.random.default_rng(1)
trial, change = rng.normal(size=(2, 3, 40))
slope = (energy(trial + 1e-3 * change, 0.3, 0.2)
         - energy(trial - 1e-3 * change, 0.3, 0.2)) / 2e-3
assert abs(slope + dx * np.sum(field(trial, 0.3, 0.2) * change)) < 1e-6 * abs(slope)

# Work of the torque and DMI energy of a rigid wall against pi*q*cos(phi)
xf = np.linspace(-25, 25, 20001)
hf = xf[1] - xf[0]


def rigid_wall(center, q, phi):
    u = xf - center
    return np.array([np.cos(phi) / np.cosh(u), np.sin(phi) / np.cosh(u),
                     -q * np.tanh(u)])


for q in (1, -1):
    for phi in (0.0, 0.7, 2.5):
        m = rigid_wall(0, q, phi)
        moved = (rigid_wall(1e-4, q, phi) - rigid_wall(-1e-4, q, phi)) / 2e-4
        torque_field = np.array([-m[2], 0 * xf, m[0]])
        force = np.sum(torque_field * moved) * hf
        dmi = np.sum(m[2, :-1] * m[0, 1:] - m[0, :-1] * m[2, 1:])
        assert abs(force - np.pi * q * np.cos(phi)) < 1e-4
        assert abs(dmi - np.pi * q * np.cos(phi)) < 1e-4

# A distorted planar wall still has turning pi
angle = np.pi / 2 * (1 + np.tanh(xf / 2)) + 0.6 * xf * np.exp(-xf**2 / 4)
mx, mz = np.sin(angle), np.cos(angle)
distorted = np.sum(mz * np.gradient(mx, hf) - mx * np.gradient(mz, hf)) * hf
assert abs(distorted - np.pi) < 1e-4

# Six-bit train 101100, one bit cell = 20 Delta
cell, ring = 20.0, 120.0
d_red, tau_red = D / (K * Delta), tau / K
layout = [(10.0, -1), (30.0, 1), (50.0, -1), (90.0, 1)]
v_model = rigid_speed(1, d_red, 0, tau_red)
pulse = int(round(cell / v_model))


def read_bits(m):
    index = np.round((20.0 + cell * np.arange(6)) / dx).astype(int) % m.shape[1]
    return (m[2, index] > 0).astype(int)


def text(bits):
    return "".join(str(b) for b in bits)


# One chirality, selected by DMI: core sign equals q
chiral = simulate([(x, q, q) for x, q in layout], ring, d_red, 0.0, tau_red,
                  pulse + 40, pulse)
paths = [track(chiral, q, x, pulse + 40) for x, q in layout]
shifts = np.array([p[-1] - p[0] for p in paths])
speeds = np.array([(p[pulse - 5] - p[60]) / (pulse - 65) for p in paths])
w_chiral, g_chiral = np.array([wall_integrals(chiral[80], p[80]) for p in paths]).T
bits_start, bits_end = read_bits(chiral[0]), read_bits(chiral[-1])
assert np.ptp(shifts) < 0.02
assert abs(shifts.mean() / cell - 1) < 0.03
assert np.array_equal(bits_end, np.roll(bits_start, 1))
assert np.all(np.abs(speeds / v_model - 1) < 0.04)
assert np.all(np.abs(tau_red * w_chiral / (alpha * g_chiral) / speeds - 1) < 0.02)

# Parallel cores: no DMI, in-plane field with the same aligning strength
B_align = abs(D) / (M * Delta)
b_red = M * B_align / K
parallel = simulate([(x, q, 1) for x, q in layout], ring, 0.0, b_red, tau_red, 170, 170)
right_going = track(parallel, 1, 90.0, 55)
left_going = track(parallel, -1, 10.0, 55)
v_plus = (right_going[55] - right_going[45]) / 10
v_minus = (left_going[55] - left_going[45]) / 10
w_plus, g_plus = wall_integrals(parallel[50], right_going[50])
w_minus, g_minus = wall_integrals(parallel[50], left_going[50])
counts = np.array([wall_count(m) for m in parallel])
first_loss = int(np.argmax(counts < 4))
last_loss = int(np.argmax(counts == 0))
lean = b_red / 2
assert v_plus > 0 > v_minus and abs(v_plus + v_minus) < 0.01 * v_plus
assert w_plus > 0 > w_minus
assert abs(tau_red * w_plus / (alpha * g_plus) / v_plus - 1) < 0.05
# the rigid wall ignores the lean of the domains, an error of order the lean
assert abs(v_plus / rigid_speed(1, 0, b_red, tau_red) - 1) < 2 * lean
assert counts[0] == 4, f"walls at start: {counts[0]}"
assert counts[-1] == 0, f"walls at end: {counts[-1]}"
assert parallel[-1][2].mean() > 0.9, f"final mean m_z: {parallel[-1][2].mean()}"
assert 0 < first_loss < last_loss

# Weaker DMI with an in-plane field below and above the threshold
D_weak, J_weak = -0.36e-3, 2.0e11
B_threshold = abs(D_weak) / (M * Delta)
d_weak, tau_weak = D_weak / (K * Delta), torque_density(J_weak) / K
threshold_rows = []
for B in (B_threshold / 3, 2 * B_threshold):
    b = M * B / K
    pair = [(18.0, -1, np.sign(b + d_weak)), (54.0, 1, np.sign(b - d_weak))]
    run = simulate(pair, 72.0, d_weak, b, tau_weak, 120, 120)
    v = []
    for x, q, _ in pair:
        p = track(run, q, x, 120)
        v.append((p[120] - p[90]) / 30)
        assert np.sign(v[-1]) == np.sign(rigid_speed(q, d_weak, b, tau_weak))
    threshold_rows.append((B, v[1], v[0]))
assert threshold_rows[0][1] * threshold_rows[0][2] > 0
assert threshold_rows[1][1] * threshold_rows[1][2] < 0

# Approach to saturation at higher current
J_high = 1.0e12
tau_high = torque_density(J_high) / K
run = simulate([(18.0, -1, -1), (54.0, 1, 1)], 72.0, d_red, 0, tau_high, 60, 60)
p = track(run, 1, 54.0, 60)
v_high = (p[60] - p[40]) / 20
v_high_model = rigid_speed(1, d_red, 0, tau_high)
assert abs(v_high / v_high_model - 1) < 0.06
v_limit = np.pi * abs(D) / (2 * s)
assert abs(rigid_speed(1, d_red, 0, 1e4) * speed_unit / v_limit - 1) < 1e-4


# Sizes of neglected effects, for the chiral train
def steady(K_wall=0.0, B_y=0.0, B_oppose=0.0):
    def speed(phi):
        return Delta * (np.pi * tau * np.cos(phi) - 2 * M * B_oppose) / (2 * alpha * s)

    def balance(phi):
        restoring = (np.pi * abs(D) * np.sin(phi) - 2 * Delta * K_wall * np.sin(2 * phi)
                     - np.pi * Delta * M * B_y * np.cos(phi))
        return 2 * s * speed(phi) - restoring
    phi = brentq(balance, -1.5, 1.5)
    return speed(phi), phi


v_base, phi_base = steady()
assert abs(v_base / (speeds.mean() * speed_unit) - 1) < 0.04
B_torque = tau / M
K_wall = const.mu_0 * M**2 * film * np.log(2) / (2 * np.pi * Delta)
B_stray = const.mu_0 * M * film / (np.pi * cell * Delta)
B_oersted = const.mu_0 * J * platinum / 2
wall_energy = 4 * np.sqrt(A * K)
tilt = np.arctan(np.pi * abs(D) * np.sin(phi_base)
                 / (wall_energy - np.pi * abs(D) * np.cos(phi_base)))
pulse_time = pulse * time_unit
heating = resistivity * J**2 * pulse_time / heat_capacity
mobility = Delta / (2 * alpha * s * track_width * film)
wander = np.sqrt(2 * const.k * temperature * mobility * pulse_time)

print("INPUTS (rough typical values, cobalt film on Pt)")
print(f"A = {A*1e12:.1f} pJ/m; K = {K/1e6:.2f} MJ/m^3; M = {M/1e6:.2f} MA/m")
print(f"D = {D*1e3:.2f} mJ/m^2; damping = {alpha:.2f}; Hall angle = {hall_angle:.2f}")
print(f"film = {film*1e9:.1f} nm; Pt = {platinum*1e9:.1f} nm; width = {track_width*1e9:.0f} nm")
print(f"current density J = {J:.2e} A/m^2; temperature = {temperature:.0f} K")
print("DERIVED SCALES")
print(f"wall width parameter Delta = {Delta*1e9:.2f} nm; bit cell = {cell*Delta*1e9:.0f} nm")
print(f"torque density tau = {tau/1e3:.2f} kJ/m^3; torque field tau/M = {B_torque*1e3:.2f} mT")
print(f"angular-momentum density s = {s:.3e} J s/m^3; time unit s/K = {time_unit*1e12:.2f} ps")
print(f"DMI aligning field |D|/(M Delta) = {B_align*1e3:.1f} mT")
print(f"speed without core rotation = {np.pi*tau*Delta/(2*alpha*s):.1f} m/s")
print(f"steady core rotation = {np.degrees(phi_base):.1f} deg; rigid-wall saturation speed = {v_limit:.1f} m/s")
print(f"turning of distorted planar wall = {distorted/np.pi:.5f} pi")
print("ONE CHIRALITY (DMI, no in-plane field)")
print(f"speed, rigid formula = {v_model*speed_unit:.1f} m/s")
print("speeds, simulated four walls = " + ", ".join(f"{v*speed_unit:.1f}" for v in speeds) + " m/s")
print("turning of four walls = " + ", ".join(f"{w/np.pi:+.3f}" for w in w_chiral) + " pi")
print(f"pulse length = {pulse_time*1e9:.3f} ns; mean shift = {shifts.mean()*Delta*1e9:.1f} nm")
print(f"spread of the four shifts = {np.ptp(shifts)*Delta*1e9:.4f} nm")
print(f"bits before = {text(bits_start)}; bits after pulse = {text(bits_end)}")
print("PARALLEL CORES (no DMI, in-plane field)")
print(f"in-plane field = {B_align*1e3:.1f} mT; domain lean m_x = {lean:.3f}")
print(f"speed, rigid formula = +/-{rigid_speed(1, 0, b_red, tau_red)*speed_unit:.1f} m/s")
print(f"simulated: up-down {v_plus*speed_unit:+.1f} m/s; down-up {v_minus*speed_unit:+.1f} m/s")
print(f"from turning and profile: up-down {tau_red*w_plus/(alpha*g_plus)*speed_unit:+.1f} m/s")
print(f"turning: up-down {w_plus/np.pi:+.3f} pi; down-up {w_minus/np.pi:+.3f} pi")
print(f"single 0 lost by {first_loss*time_unit*1e9:.3f} ns; double 0 lost by {last_loss*time_unit*1e9:.3f} ns")
print(f"bits before = {text(read_bits(parallel[0]))}; after same pulse length = {text(read_bits(parallel[pulse]))}")
print(f"bits at end of run = {text(read_bits(parallel[-1]))}")
print("DMI AGAINST IN-PLANE FIELD (weaker DMI; speeds late in the run, not yet fully steady)")
print(f"D = {D_weak*1e3:.2f} mJ/m^2; J = {J_weak:.1e} A/m^2; threshold = {B_threshold*1e3:.1f} mT")
for B, v1, v2 in threshold_rows:
    print(f"field {B*1e3:.1f} mT: up-down {v1*speed_unit:+.1f} m/s; down-up {v2*speed_unit:+.1f} m/s")
print("HIGHER CURRENT (original DMI)")
print(f"J = {J_high:.1e} A/m^2: simulated {v_high*speed_unit:.1f} m/s; formula {v_high_model*speed_unit:.1f} m/s")
print("NEGLECTED EFFECTS (estimates for the chiral train)")
print(f"reference speed = {v_base:.1f} m/s")
print(f"wall magnetostatics at fixed wall width, {K_wall/1e3:.1f} kJ/m^3: speed = {steady(K_wall=K_wall)[0]:.1f} m/s")
print(f"field-like torque of {B_torque*1e3:.1f} mT along +y: speed = {steady(B_y=B_torque)[0]:.1f} m/s")
print(f"field-like torque of {B_torque*1e3:.1f} mT along -y: speed = {steady(B_y=-B_torque)[0]:.1f} m/s")
print(f"rough pinning field {pinning_field*1e3:.0f} mT: speed = {steady(B_oppose=pinning_field)[0]:.1f} m/s")
print(f"opposing neighbour stray field if the track were very wide, {B_stray*1e3:.1f} mT: speed = {steady(B_oppose=B_stray)[0]:.1f} m/s")
print(f"in-plane Oersted field = {B_oersted*1e3:.2f} mT")
print(f"wall-line tilt = {np.degrees(tilt):.1f} deg; offset across track = {track_width*np.tan(tilt)*1e9:.1f} nm")
print(f"rough resistivity = {resistivity*1e8:.0f} uOhm cm; heat capacity = {heat_capacity/1e6:.1f} MJ/(m^3 K)")
print(f"heating in one pulse without heat loss = {heating:.1f} K")
print(f"rms thermal wandering of a free wall without current, over one pulse length = {wander*1e9:.1f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical values, cobalt film on Pt)
A = 15.0 pJ/m; K = 0.60 MJ/m^3; M = 1.00 MA/m
D = -1.00 mJ/m^2; damping = 0.20; Hall angle = 0.10
film = 1.0 nm; Pt = 4.0 nm; width = 100 nm
current density J = 5.00e+11 A/m^2; temperature = 300 K
DERIVED SCALES
wall width parameter Delta = 5.00 nm; bit cell = 100 nm
torque density tau = 16.46 kJ/m^3; torque field tau/M = 16.46 mT
angular-momentum density s = 5.679e-06 J s/m^3; time unit s/K = 9.47 ps
DMI aligning field |D|/(M Delta) = 200.0 mT
speed without core rotation = 113.8 m/s
steady core rotation = 22.4 deg; rigid-wall saturation speed = 276.6 m/s
turning of distorted planar wall = 1.00000 pi
ONE CHIRALITY (DMI, no in-plane field)
speed, rigid formula = 105.2 m/s
speeds, simulated four walls = 104.4, 104.4, 104.4, 104.4 m/s
turning of four walls = +0.925, +0.925, +0.925, +0.925 pi
pulse length = 0.947 ns; mean shift = 99.8 nm
spread of the four shifts = 0.0087 nm
bits before = 101100; bits after pulse = 010110
PARALLEL CORES (no DMI, in-plane field)
in-plane field = 200.0 mT; domain lean m_x = 0.167
speed, rigid formula = +/-105.2 m/s
simulated: up-down +119.2 m/s; down-up -119.2 m/s
from turning and profile: up-down +119.9 m/s
turning: up-down +0.822 pi; down-up -0.822 pi
single 0 lost by 0.435 ns; double 0 lost by 0.852 ns
bits before = 101100; after same pulse length = 111111
bits at end of run = 111111
DMI AGAINST IN-PLANE FIELD (weaker DMI; speeds late in the run, not yet fully steady)
D = -0.36 mJ/m^2; J = 2.0e+11 A/m^2; threshold = 72.0 mT
field 24.0 mT: up-down +43.1 m/s; down-up +35.4 m/s
field 144.0 mT: up-down +50.1 m/s; down-up -45.1 m/s
HIGHER CURRENT (original DMI)
J = 1.0e+12 A/m^2: simulated 174.2 m/s; formula 175.7 m/s
NEGLECTED EFFECTS (estimates for the chiral train)
reference speed = 105.2 m/s
wall magnetostatics at fixed wall width, 27.7 kJ/m^3: speed = 102.2 m/s
field-like torque of 16.5 mT along +y: speed = 102.0 m/s
field-like torque of 16.5 mT along -y: speed = 108.1 m/s
rough pinning field 10 mT: speed = 66.4 m/s
opposing neighbour stray field if the track were very wide, 4.0 mT: speed = 90.0 m/s
in-plane Oersted field = 1.26 mT
wall-line tilt = 7.5 deg; offset across track = 13.1 nm
rough resistivity = 30 uOhm cm; heat capacity = 2.8 MJ/(m^3 K)
heating in one pulse without heat loss = 25.4 K
rms thermal wandering of a free wall without current, over one pulse length = 13.1 nm
ALL CHECKS PASSED
```
